# Why Capacitance–Voltage Integration Misses Switched Charge in Ferroelectric Films: test program

```python
"""Why the bias integral of small-signal capacitance misses switched charge.

Result under test: in a film of independent relays (hysterons), the settled
in-phase ac response sees a relay of half-width c only if c < a, with a the ac
field amplitude. Its visible share is W(c/a). The C-V integral at a -> 0 equals
the total sweep charge minus the switched charge 2<q(alpha)>.

Symbols: alpha, beta = up and down switching fields; b, c = their mean and
half-difference; M = mean relay state (-1..1); q(E) = half the charge jump;
D = charge density. Fields in MV/cm, charge in uC/cm2 unless stated.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.stats import norm

# Rough parameters in the regime of a 10 nm hafnium-zirconium oxide film
P0 = 20.0            # uC/cm2
eps_r = 30.0         # mean relative permittivity
kappa = 8.0          # state-dependent part of the permittivity
E1 = 1.0             # field scale of that part
c_mean, c_sigma = 1.0, 0.35
b_sigma = 0.25
c_max, b_max = 2.0, 1.0
E_max = 3.0
thickness_nm = 10.0
a_small = 0.05
volts_per_field = 0.1 * thickness_nm      # V per MV/cm
eps0 = const.epsilon_0 * 1e8 * 100        # uC/cm2 per MV/cm


def q(E):
    return P0 - eps0 * kappa * E1 * np.log(np.cosh(E / E1))


def charge(E, M):
    return eps0 * eps_r * E + M * q(E)


c_norm = norm.cdf(c_max, c_mean, c_sigma) - norm.cdf(0, c_mean, c_sigma)
b_norm = norm.cdf(b_max, 0, b_sigma) - norm.cdf(-b_max, 0, b_sigma)


def g(c):
    inside = (c >= 0) & (c <= c_max)
    return np.where(inside, norm.pdf(c, c_mean, c_sigma) / c_norm, 0.0)


def f(b):
    return np.where(np.abs(b) <= b_max, norm.pdf(b, 0, b_sigma) / b_norm, 0.0)


# Explicit relay population, with fine cells for narrow relays. The cell
# counts keep all switching fields off the bias steps, so no ties occur.
c_edges = np.concatenate([np.linspace(0, 0.1, 41),
                          np.linspace(0.1, c_max, 65)[1:]])
c_cells = 0.5 * (c_edges[1:] + c_edges[:-1])
b_edges = np.linspace(-b_max, b_max, 401)
b_cells = 0.5 * (b_edges[1:] + b_edges[:-1])
c_weight = g(c_cells) * np.diff(c_edges)
b_weight = f(b_cells) * np.diff(b_edges)
weight = np.outer(c_weight / c_weight.sum(), b_weight / b_weight.sum()).ravel()
alpha = (c_cells[:, None] + b_cells[None, :]).ravel()
beta = (b_cells[None, :] - c_cells[:, None]).ravel()


def relay(up, E, alpha_field, beta_field):
    return (E >= alpha_field) | (up & (E > beta_field))


def measure_cv(bias, a, samples=64):
    """Staircase bias plus sine; demodulate the settled charge and M."""
    sine = np.sin(2 * np.pi * np.arange(1, samples + 1) / samples)
    sine[-1] = 0.0                        # the period closes exactly
    up = np.zeros(alpha.size, dtype=bool)
    response, switching = np.zeros(bias.size), np.zeros(bias.size)
    largest_drift = 0.0
    for i, E in enumerate(bias):
        for offset in (a, -a, 0.0):       # only the extremes set relay states
            up = relay(up, E + offset, alpha, beta)
        M_start = 2 * (weight @ up) - 1
        M = np.empty(samples)
        for k in range(samples):
            up = relay(up, E + a * sine[k], alpha, beta)
            M[k] = 2 * (weight @ up) - 1
        largest_drift = max(largest_drift, abs(M[-1] - M_start))
        D = charge(E + a * sine, M)
        response[i] = 2 * np.mean(D * sine) / a
        switching[i] = 2 * np.mean(M * sine) / a
    return response, switching, largest_drift


def W(r):
    if r >= 1:
        return 0.0
    x = 2 * r - 1
    return (np.arccos(x) - 2 * x * np.sqrt(r * (1 - r))) / np.pi


def visible_share(a):
    return quad(lambda c: float(g(c)) * W(c / a), 0, min(a, c_max),
                epsabs=1e-13)[0]


# Single-relay visibility, found by direct demodulation at many biases
def single_relay_share(r, samples=800):
    bias = np.linspace(-2.5, 2.5, 2001)
    up = bias > 0
    for offset in (1.0, -1.0, 0.0):
        up = relay(up, bias + offset, r, -r)
    in_phase = np.zeros(bias.size)
    for s in np.sin(2 * np.pi * np.arange(1, samples + 1) / samples):
        up = relay(up, bias + s, r, -r)
        in_phase += np.where(up, 1.0, -1.0) * s * 2 / samples
    return trapezoid(in_phase, bias) / 2


single = {r: single_relay_share(r) for r in (0.2, 0.7, 1.1)}
for r, share in single.items():
    assert abs(share - W(r)) < 4e-3

# Population: visible share at small and deliberately large amplitudes
bias = np.linspace(-E_max, E_max, 121)
amplitudes = (a_small, 2 * a_small, 1.5)
cv_area, seen, expected = {}, {}, {}
for a in amplitudes:
    response, switching, drift = measure_cv(bias, a)
    cv_area[a] = trapezoid(response, bias)
    seen[a] = trapezoid(switching, bias) / 2
    expected[a] = visible_share(a)
    assert abs(seen[a] / expected[a] - 1) < 0.04   # finite relay grid
    assert drift < 1e-12
    if a == a_small:
        small_response, small_switching, small_drift = response, switching, drift
g_zero = float(g(0.0))
assert abs(visible_share(0.001) / (g_zero * 0.001 / 2) - 1) < 0.005


# Charge balance on the saturated up-sweep
def M_up(E):
    return 2 * (weight @ (alpha <= E)) - 1


total = charge(E_max, M_up(E_max)) - charge(-E_max, M_up(-E_max))
nodes, node_weights = np.polynomial.legendre.leggauss(80)
c_nodes, b_nodes = 0.5 * c_max * (nodes + 1), b_max * nodes
c_w = 0.5 * c_max * node_weights * g(c_nodes)
b_w = b_max * node_weights * f(b_nodes)
switched = 2 * c_w @ q(c_nodes[:, None] + b_nodes[None, :]) @ b_w
fine_E = np.linspace(-E_max, E_max, 1201)
fine_M = np.array([M_up(E) for E in fine_E])
frozen = eps0 * (eps_r - kappa * fine_M * np.tanh(fine_E / E1))
frozen_area = trapezoid(frozen, fine_E)
extrapolated_area = 2 * cv_area[a_small] - cv_area[2 * a_small]
assert abs(frozen_area - (total - switched)) < 0.03
assert abs(extrapolated_area - (total - switched)) < 0.05

# Loop slope against small-signal response at the mean half-width field
h = 0.05
loop_slope = (charge(c_mean + h, M_up(c_mean + h))
              - charge(c_mean - h, M_up(c_mean - h))) / (2 * h)
threshold_density = quad(lambda c: float(g(c) * f(c_mean - c)), 0, c_max)[0]
frozen_here = np.interp(c_mean, fine_E, frozen)
slope_theory = frozen_here + 2 * q(c_mean) * threshold_density
assert abs(loop_slope / slope_theory - 1) < 0.02
small_here = np.interp(c_mean, bias, small_response)

M_rem = 2 * (weight @ (beta < 0)) - 1
peak = np.argmax(small_response)
flat_spread = P0 * np.ptp(small_switching) / (eps0 * eps_r)
butterfly_spread = np.ptp(small_response) / (eps0 * eps_r)
assert flat_spread < 0.1 * butterfly_spread

# Neglected effects, sized with rough parameters
T, attempt_time, ac_period, nucleus_nm3 = 300.0, 1e-12, 1e-5, 20.0
thermal_shift = (const.k * T * np.log(ac_period / attempt_time)
                 / (P0 * 0.01 * nucleus_nm3 * 1e-27) / 1e8)
thermal_bound = quad(lambda c: float(g(c)), 0, a_small + thermal_shift)[0]
barrier_eV, mass_ratio = 2.0, 0.2
barrier, field_SI = barrier_eV * const.e, E_max * 1e8
tunnel_J = (const.e**3 * field_SI**2
            / (8 * np.pi * const.h * barrier * mass_ratio)
            * np.exp(-4 * np.sqrt(2 * mass_ratio * const.m_e) * barrier**1.5
                     / (3 * const.hbar * const.e * field_SI))) * 1e-4
loop_time, cv_time = 5e-4, 12.0
layer_nm, layer_eps = 0.5, 25.0
series = layer_eps * thickness_nm + eps_r * layer_nm
depolarizing = P0 * layer_nm / (eps0 * series)
top_field = E_max * thickness_nm * layer_eps / series - depolarizing
unswitched = weight @ (alpha > top_field)
breakdown = 4.0
assert thermal_bound < 0.05

print(f"P0 = {P0:.1f} uC/cm2; thickness = {thickness_nm:.1f} nm")
print(f"eps_r = {eps_r:.1f}; kappa = {kappa:.1f}; E1 = {E1:.1f} MV/cm")
print(f"half-width mean, sigma = {c_mean:.2f}, {c_sigma:.2f} MV/cm")
print(f"half-width range = 0 to {c_max:.1f} MV/cm")
print(f"offset sigma, limit = {b_sigma:.2f}, {b_max:.2f} MV/cm")
print(f"sweep limit = {E_max:.1f} MV/cm = {E_max*volts_per_field:.1f} V")
print(f"ac amplitude = {a_small:.3f} MV/cm = {a_small*volts_per_field*1e3:.0f} mV")
print(f"eps0 = {eps0:.5f} uC/cm2 per MV/cm")
for r, share in single.items():
    print(f"one relay c/a={r:.1f}: simulated {share:.4f}, W {W(r):.4f}")
print(f"g(0) = {g_zero:.5f} per MV/cm")
print(f"linear law g(0)a/2 at small a = {100*g_zero*a_small/2:.4f} %")
for a in amplitudes:
    print(f"a={a:.2f} MV/cm: seen {100*seen[a]:.4f} %, "
          f"theory {100*expected[a]:.4f} %")
print(f"largest net M change in settled cycle = {small_drift:.1e}")
print(f"total up-sweep charge = {total:.3f} uC/cm2")
print(f"switched charge 2<q> = {switched:.3f} uC/cm2")
print(f"total minus switched = {total-switched:.3f} uC/cm2")
print(f"frozen-state C-V integral = {frozen_area:.3f} uC/cm2")
print(f"C-V integral at a={a_small:.2f} = {cv_area[a_small]:.3f} uC/cm2")
print(f"C-V integral at a={2*a_small:.2f} = {cv_area[2*a_small]:.3f} uC/cm2")
print(f"C-V integral extrapolated to a=0 = {extrapolated_area:.3f} uC/cm2")
print(f"C-V integral / total charge = {100*cv_area[a_small]/total:.1f} %")
print(f"visible switched charge, 2 P0 share = {2*P0*seen[a_small]:.4f} uC/cm2")
print(f"remanent 2Pr = {2*P0*M_rem:.2f} uC/cm2")
print(f"up-threshold density at {c_mean:.1f} MV/cm = "
      f"{threshold_density:.4f} per MV/cm")
print(f"q at {c_mean:.1f} MV/cm = {q(c_mean):.3f} uC/cm2")
print(f"loop slope there = {loop_slope/volts_per_field:.2f} uF/cm2")
print(f"loop slope, theory = {slope_theory/volts_per_field:.2f} uF/cm2")
print(f"small-signal C there = {small_here/volts_per_field:.3f} uF/cm2")
print(f"slope / small-signal C = {loop_slope/small_here:.1f}")
print(f"C-V peak = {small_response[peak]/volts_per_field:.3f} uF/cm2 "
      f"at {bias[peak]:.2f} MV/cm")
print(f"C-V spread / mean-permittivity C = {100*butterfly_spread:.1f} %")
print(f"same spread for kappa=0 = {100*flat_spread:.2f} %")
print(f"thermal inputs: {T:.0f} K, {nucleus_nm3:.0f} nm3, "
      f"{attempt_time:.0e} s, {ac_period:.0e} s")
print(f"thermal threshold shift = {thermal_shift:.3f} MV/cm")
print(f"thermal bound on visible share = {100*thermal_bound:.2f} %")
print(f"thermal bound on visible charge = {2*P0*thermal_bound:.3f} uC/cm2")
print(f"tunnel barrier = {barrier_eV:.1f} eV; mass ratio = {mass_ratio:.1f}")
print(f"tunnel current at sweep limit = {tunnel_J:.2e} A/cm2")
print(f"leakage bound, {loop_time*1e3:.1f} ms loop sweep = "
      f"{tunnel_J*loop_time*1e6:.2e} uC/cm2")
print(f"leakage bound, {cv_time:.0f} s C-V sweep = "
      f"{tunnel_J*cv_time*1e6:.1f} uC/cm2")
print(f"interface layer = {layer_nm:.1f} nm, permittivity {layer_eps:.0f}")
print(f"its depolarizing field = {depolarizing:.3f} MV/cm")
print(f"top film field with layer = {top_field:.3f} MV/cm")
print(f"share left unswitched by layer = {100*unswitched:.3f} %")
print(f"sweep limit / rough breakdown field {breakdown:.0f} MV/cm = "
      f"{E_max/breakdown:.2f}")
print("tests ok")
```

It prints:

```
P0 = 20.0 uC/cm2; thickness = 10.0 nm
eps_r = 30.0; kappa = 8.0; E1 = 1.0 MV/cm
half-width mean, sigma = 1.00, 0.35 MV/cm
half-width range = 0 to 2.0 MV/cm
offset sigma, limit = 0.25, 1.00 MV/cm
sweep limit = 3.0 MV/cm = 3.0 V
ac amplitude = 0.050 MV/cm = 50 mV
eps0 = 0.08854 uC/cm2 per MV/cm
one relay c/a=0.2: simulated 0.8570, W 0.8576
one relay c/a=0.7: simulated 0.2523, W 0.2523
one relay c/a=1.1: simulated 0.0000, W 0.0000
g(0) = 0.01932 per MV/cm
linear law g(0)a/2 at small a = 0.0483 %
a=0.05 MV/cm: seen 0.0551 %, theory 0.0550 %
a=0.10 MV/cm: seen 0.1254 %, theory 0.1259 %
a=1.50 MV/cm: seen 32.0772 %, theory 32.0765 %
largest net M change in settled cycle = 0.0e+00
total up-sweep charge = 52.666 uC/cm2
switched charge 2<q> = 39.329 uC/cm2
total minus switched = 13.337 uC/cm2
frozen-state C-V integral = 13.337 uC/cm2
C-V integral at a=0.05 = 13.310 uC/cm2
C-V integral at a=0.10 = 13.291 uC/cm2
C-V integral extrapolated to a=0 = 13.329 uC/cm2
C-V integral / total charge = 25.3 %
visible switched charge, 2 P0 share = 0.0220 uC/cm2
remanent 2Pr = 39.31 uC/cm2
up-threshold density at 1.0 MV/cm = 0.9316 per MV/cm
q at 1.0 MV/cm = 19.693 uC/cm2
loop slope there = 39.25 uF/cm2
loop slope, theory = 39.35 uF/cm2
small-signal C there = 2.606 uF/cm2
slope / small-signal C = 15.1
C-V peak = 2.893 uF/cm2 at 0.50 MV/cm
C-V spread / mean-permittivity C = 35.4 %
same spread for kappa=0 = 1.32 %
thermal inputs: 300 K, 20 nm3, 1e-12 s, 1e-05 s
thermal threshold shift = 0.167 MV/cm
thermal bound on visible share = 1.05 %
thermal bound on visible charge = 0.421 uC/cm2
tunnel barrier = 2.0 eV; mass ratio = 0.2
tunnel current at sweep limit = 1.08e-05 A/cm2
leakage bound, 0.5 ms loop sweep = 5.38e-03 uC/cm2
leakage bound, 12 s C-V sweep = 129.1 uC/cm2
interface layer = 0.5 nm, permittivity 25
its depolarizing field = 0.426 MV/cm
top film field with layer = 2.404 MV/cm
share left unswitched by layer = 0.027 %
sweep limit / rough breakdown field 4 MV/cm = 0.75
tests ok
```
